# Distance Travelled by a Straight Threading Dislocation in a Growing Strained Film

## First half: one straight thread

A strained film thickens at the constant rate $G$. A straight threading dislocation crosses it from the substrate interface to the free surface. Once the film is thicker than the critical thickness $h_c$, the thread glides sideways and leaves a misfit dislocation line at the interface. When the film has reached the thickness $h\ge h_c$, the thread has travelled

$$
X(h)=\frac{v}{G}\left[h-h_c-h_c\ln\frac{h}{h_c}\right],\qquad(1)
$$

where $v$ is the speed that the thread approaches when $h\gg h_c$. The length of misfit line laid down is also $X$.

The result assumes a constant mismatch stress, a constant line tension, a drag proportional to speed on each unit length of thread, a constant temperature and a path free of obstacles. It also assumes that the thread stays straight at a fixed inclination. This last condition matters: a flexible thread with the same tension and the same drag obeys a different law, which is derived in the second half.

### The simplest case: a film of fixed thickness

Stop the growth for the moment and find the speed at one thickness $h$. Let $x$ run along the misfit line, $y$ lie in the film plane across that line, and $z$ point out of the film.

The film is stretched or compressed equally in both in-plane directions to fit the substrate. Let $f$ be the size of this strain, $\mu$ the shear modulus and $\nu$ Poisson's ratio of an isotropic film. With the Lamé constant $\lambda=2\mu\nu/(1-2\nu)$, the condition that the free surface carries no normal stress is

$$
0=\lambda(2f+\varepsilon_z)+2\mu\varepsilon_z .
$$

Since $\lambda+2\mu=2\mu(1-\nu)/(1-2\nu)$, this gives

$$
\varepsilon_z=-\frac{2\lambda f}{\lambda+2\mu}=-\frac{2\nu f}{1-\nu}.
$$

The in-plane stress is $\sigma=\lambda(2f+\varepsilon_z)+2\mu f$. The first term equals $-2\mu\varepsilon_z$ by the surface condition, so

$$
\sigma=2\mu f\left(1+\frac{2\nu}{1-\nu}\right)=\frac{2\mu(1+\nu)}{1-\nu}\,f .\qquad(2)
$$

Here $\sigma$ is a magnitude. The sign of the actual stress decides which sign of Burgers vector relieves it, and the thread moves in the direction that lays down a relieving misfit line.

### Driving force

An element $d\mathbf r$ of dislocation line in a stress field feels the Peach–Koehler force $d\mathbf F=(\boldsymbol\sigma\mathbf b)\times d\mathbf r$, where $\mathbf b$ is the Burgers vector. The mismatch stress is uniform and has no $z$ components, so $\boldsymbol\sigma\mathbf b=\sigma(b_x,b_y,0)$. Summing over the whole thread replaces $d\mathbf r$ by the vector between its ends, $(\Delta x,\Delta y,h)$. The $x$ component of the cross product is then

$$
F_x=\sigma\left(b_y h-0\cdot\Delta y\right)=\sigma b_y h .
$$

With the direction of advance taken as positive and $b_e=|b_y|$,

$$
F=\sigma b_e h .\qquad(3)
$$

The shape of the thread has dropped out. A wavy thread and a straight one feel the same total force along $x$ if they span the same film, because a uniform stress acts on the end-to-end vector alone.

For the common 60° dislocation on a (001) film of a diamond-structure crystal, take the line direction $[1\bar10]/\sqrt2$ and $\mathbf b=b[01\bar1]/\sqrt2$. The in-plane direction across the line is $[110]/\sqrt2$, so

$$
b_e=\frac{b}{\sqrt2}\,\frac{1}{\sqrt2}=\frac b2 .
$$

### Threshold

When the thread advances by $dX$, it creates a misfit line of length $dX$ at an energy cost $T\,dX$. Here $T$ is the line energy per unit length, taken as constant and therefore equal to the line tension. The thread keeps its shape and length, so its own energy does not change. The backward force is thus $T$, and the net force is

$$
F_{\rm net}=\sigma b_e h-T=\sigma b_e(h-h_c),\qquad h_c=\frac{T}{\sigma b_e}.\qquad(4)
$$

The two limits of (4) have a direct meaning. At $h=h_c$ the work done by the mismatch stress just pays for the new line. Below $h_c$, a thread that has no misfit segment stays where it is. Moving forward would cost $T-\sigma b_e h>0$ per unit length. Moving backward would lay a line of the wrong sign and cost $T+\sigma b_e h$. The negative value of (4) below $h_c$ therefore does not mean that such a thread runs backward. A thread that already trails a misfit line is different, because it could retreat by shortening that line.

### Drag

Let the thread lie in a glide plane that contains $x$. The direction in this plane perpendicular to $x$ makes an angle $\phi$ with the film normal, so the strip of glide plane inside the film has the width

$$
w=\frac{h}{\cos\phi}.\qquad(5)
$$

For a {111} plane and a (001) film, $\cos\phi=\sqrt{2/3}$.

Consider first a thread that runs straight across the strip. Its length is $w$, and it moves perpendicular to itself at the speed $V$. Linear drag means a force $BV$ per unit length, with $B$ the drag coefficient, so the total drag is $BVw$.

Now tilt the thread within the glide plane by a fixed angle $\alpha$. Three factors change:

- the length becomes $w/\cos\alpha$;
- the speed normal to the line becomes $V\cos\alpha$;
- the component of the drag along $x$ brings another factor $\cos\alpha$.

The product is

$$
F_{\rm drag}=B\,(V\cos\alpha)\,\cos\alpha\,\frac{w}{\cos\alpha}=BVw\cos\alpha .\qquad(6)
$$

For $\alpha=0$ this returns the first case.

### Speed at a given thickness

Dislocation inertia is neglected, so net force and drag balance at each moment:

$$
BV\,\frac{h}{\cos\phi}\cos\alpha=\sigma b_e(h-h_c).
$$

Division by the factors that multiply $V$ gives

$$
V(h)=v\left(1-\frac{h_c}{h}\right),\qquad v=\frac{\sigma b_e\cos\phi}{B\cos\alpha}.\qquad(7)
$$

A fixed tilt thus changes $v$ but leaves the dependence on $h$ intact.

The numerator of $v$ can be written with the resolved shear stress $\tau$, which is the stress on the glide plane along the Burgers vector. The unit normal of the glide plane has no $x$ component, and its $y$ component has magnitude $\cos\phi$. Hence

$$
\tau=\frac{\sigma b_e\cos\phi}{b},\qquad v=\frac{\tau b}{B\cos\alpha}.\qquad(8)
$$

If the normal speed of a long line is written as $M\tau$, with $M$ the mobility, then $B=b/M$. For $\alpha=0$ the thick-film speed is $v=M\tau$.

The limits of (7) are as expected. The speed vanishes at $h_c$. In a thick film the force and the drag both grow in proportion to $h$, the fixed cost $T$ becomes unimportant, and the speed settles at $v$.

This limit depends on drag that grows with thread length. Suppose instead that the whole thread met a drag $DV$ with a constant $D$, as it might if one point on it controlled the motion. Then $V=\sigma b_e(h-h_c)/D$ would grow without limit, and no thick-film speed would exist.

### Letting the film grow

Start the clock when the film passes $h_c$, so that $h=h_c+Gt$ and $X=0$ at $t=0$. Since $dh=G\,dt$,

$$
\frac{dX}{dh}=\frac{V(h)}{G}=\frac vG\left(1-\frac{h_c}{h}\right).\qquad(9)
$$

The quantities $v$, $G$ and $h_c$ are constant, so the integral is elementary:

$$
X=\frac vG\int_{h_c}^{h}\left(1-\frac{h_c}{h'}\right)dh'
=\frac vG\Big[h'-h_c\ln h'\Big]_{h_c}^{h}.
$$

Inserting the two ends gives (1). As a function of time the same result reads

$$
X=v\left[t-\frac{h_c}{G}\ln\left(1+\frac{Gt}{h_c}\right)\right].\qquad(10)
$$

The first term is the distance at full speed. The second is the distance lost because the thread was slower than $v$ throughout.

**Just above threshold.** Write $h=h_c(1+\delta)$ with $\delta\ll1$. The bracket in (1), divided by $h_c$, becomes

$$
\delta-\ln(1+\delta)=\frac{\delta^2}{2}-\frac{\delta^3}{3}+\dots
$$

To leading order,

$$
X\simeq\frac{v\,(h-h_c)^2}{2Gh_c}.\qquad(11)
$$

The linear terms cancel because the thread starts from rest. Its speed then rises in proportion to time, as under constant acceleration. The next term lowers (11) by the relative amount $2\delta/3$.

**Far above threshold.** Let $y=h/h_c$. The distance divided by the full-speed distance $v(h-h_c)/G$ is

$$
R=1-\frac{\ln y}{y-1}.\qquad(12)
$$

This tends to 1, but slowly. At $y=10$ it is $1-2.303/9=0.74$, although the speed at that moment is already $0.9\,v$. The lost distance $(v/G)h_c\ln y$ keeps growing, while its share of the total shrinks.

### Other growth histories

If the thread is set free at a thickness $h_1>h_c$, the lower limit of the integral changes and

$$
X=\frac vG\left[h-h_1-h_c\ln\frac h{h_1}\right].\qquad(13)
$$

For $h_1=h_c$ this returns (1).

If growth is interrupted at thickness $h_i$ for a time $t_i$ and the temperature is held, the thread keeps moving at the constant speed $V(h_i)$. The pause adds $V(h_i)t_i$ to the distance. A growth rate that varies with thickness stays under the integral sign, $X=\int V(h')\,dh'/G(h')$. For constant $G$ and a fixed final thickness, the distance is inversely proportional to $G$: faster growth leaves the thread less time.

### Sensitivity to stress

Stress enters twice, since $v\propto\sigma$ and $h_c\propto1/\sigma$ at constant $T$ and $B$. First differentiate (1) with respect to $h_c$ at fixed $v$:

$$
\frac{\partial X}{\partial h_c}=\frac vG\left[-1-\ln\frac h{h_c}+1\right]=-\frac vG\ln\frac h{h_c}.\qquad(14)
$$

The change of $v$ contributes $X$ itself to $\sigma\,dX/d\sigma$. The change of $h_c$ contributes $-h_c$ times (14). Together,

$$
\sigma\frac{dX}{d\sigma}=X+\frac vG h_c\ln\frac h{h_c}=\frac vG(h-h_c).\qquad(15)
$$

Division by $X$ shows that a small relative change in stress is multiplied by $1/R$. In a thick film this factor tends to 1. Near threshold $R\simeq\delta/2$, so the factor is about $2/\delta$, and a small error in stress then makes a large error in distance.

### Thickness needed for a given distance

Define the scaled distance $S=GX/(vh_c)$. Equation (1) becomes $S=y-1-\ln y$, or $\ln y-y=-1-S$. Exponentiate and change the sign of both sides:

$$
(-y)\,e^{-y}=-e^{-1-S}.
$$

The Lambert function $W$ is defined by $We^W=$ its argument, so $-y=W(-e^{-1-S})$. For this argument there are two real branches. The film is thicker than critical, so $-y\le-1$, and this selects the branch labelled $-1$:

$$
h=-h_c\,W_{-1}\!\left(-e^{-1-S}\right).\qquad(16)
$$

For small $S$, equation (11) gives $y\simeq1+\sqrt{2S}$. The square root means that even a short journey requires a clear excess over the critical thickness.

## Second half: bowed threads, many threads and a SiGe film

The symbols carried over are these. The film has thickness $h$, growth rate $G$ and critical thickness $h_c=T/(\sigma b_e)$, where $T$ is the line tension, $\sigma$ the mismatch stress and $b_e$ the in-plane Burgers component across the misfit line. The glide strip has width $w=h/\cos\phi$. The resolved stress $\tau$ satisfies $\tau b=\sigma b_e\cos\phi$. The drag per unit length is $B$ times the normal speed, and an untilted thread has the thick-film speed $v=\tau b/B$. At thickness $h$ a straight thread moves at $V=v(1-h_c/h)$, which leads to

$$
X=\frac vG\left[h-h_c-h_c\ln\frac h{h_c}\right].
$$

As before, $y=h/h_c$.

### Removing the straight-thread condition

Suppose that the lattice does not hold the thread straight, so that line tension alone resists bending. Take the line energy to be the same for every line direction, so that the tension is $T$ all along the thread. Let $s$ be the length along the thread measured from the interface, and $\theta$ the angle between its tangent and the misfit line. The shape moves along $x$ at the speed $V$ without changing.

The two ends fix the range of $\theta$. At the interface the thread joins the misfit line smoothly, because a finite tension cannot balance a corner when no point force acts there. Thus $\theta=0$. At the free surface the end can slide along $x$, so the tension may have no component in that direction. Thus $\theta=\pi/2$.

On each unit length, the driving force $\tau b$ is balanced by the curvature force and the drag. The normal speed is $V\sin\theta$, so

$$
\tau b=T\frac{d\theta}{ds}+BV\sin\theta .\qquad(17)
$$

The natural length is $w_c=h_c/\cos\phi$, the width of the glide strip at the critical thickness. It satisfies $T=\sigma b_eh_c=\tau b\,w_c$. With $u=V/v=BV/(\tau b)$, division of (17) by $\tau b$ gives

$$
w_c\frac{d\theta}{ds}=1-u\sin\theta .
$$

A piece $ds$ spans the width $dw=\sin\theta\,ds$. Since $w/w_c=h/h_c=y$,

$$
y=\int_0^{\pi/2}\frac{\sin\theta\,d\theta}{1-u\sin\theta}.\qquad(18)
$$

This gives the thickness at which a bowed thread has the scaled speed $u$. At $u=0$ it gives $y=1$, so bowing leaves the critical thickness unchanged.

### Why the bowed thread is faster

Multiply (17) by $\sin\theta\,ds$ and integrate over the thread. The tension term is $T\int_0^{\pi/2}\sin\theta\,d\theta=T$. In the drag term, $\sin^2\theta\,ds=\sin\theta\,dw$. Let $\langle\sin\theta\rangle$ be the average of $\sin\theta$ over the width of the strip. Then

$$
\tau b\,w=T+BVw\langle\sin\theta\rangle,
\qquad
u\,\langle\sin\theta\rangle=1-\frac1y .\qquad(19)
$$

A straight untilted thread has $\langle\sin\theta\rangle=1$, which returns the earlier speed law. For a bowed thread the average is below 1, so $u$ must be larger at the same thickness. The driving force is the same in both cases, but an inclined piece of line moves more slowly along its own normal and therefore meets less drag along $x$.

### The two limits of the bowed speed

For small $u$, expand (18) to first order:

$$
y\simeq1+u\int_0^{\pi/2}\sin^2\theta\,d\theta=1+\frac{\pi u}{4}.
$$

Hence $u\simeq(4/\pi)(y-1)$. The straight thread has $u\simeq y-1$ there, so the bowed one is faster by the factor $4/\pi\simeq1.27$.

For large thickness a closed form is useful. The identity

$$
\frac{\sin\theta}{1-u\sin\theta}=\frac1u\left[\frac1{1-u\sin\theta}-1\right]
$$

turns (18) into $y=(I-\pi/2)/u$, where $I=\int_0^{\pi/2}d\theta/(1-u\sin\theta)$. Put $\theta=\pi/2-\beta$ and $p=\tan(\beta/2)$, so that $\sin\theta=\cos\beta=(1-p^2)/(1+p^2)$ and $d\beta=2\,dp/(1+p^2)$. Then

$$
I=\int_0^1\frac{2\,dp}{(1-u)+(1+u)p^2}
=\frac{2}{\sqrt{1-u^2}}\arctan\sqrt{\frac{1+u}{1-u}} .\qquad(20)
$$

Let $\epsilon=1-u$ tend to zero. The square root in front becomes $\sqrt{2\epsilon}$, and the arctangent becomes $\pi/2-\sqrt{\epsilon/2}$. Thus $I\simeq\pi/\sqrt{2\epsilon}-1$, and

$$
y\simeq\frac{\pi}{\sqrt{2\epsilon}}-1-\frac\pi2,
\qquad
1-u\simeq\frac{\pi^2}{2y^2}\ \text{ to leading order}.\qquad(21)
$$

The speed deficit of the straight thread is $1/y$, whereas that of the bowed thread falls as $1/y^2$. A deficit of $1/y$ integrates to a logarithm, and a deficit of $1/y^2$ integrates to a finite amount.

### Distance lost by a bowed thread

The total lag of a bowed thread behind full speed, in units of $(v/G)h_c$, is $\Lambda=\int_1^\infty(1-u)\,dy$. This is the area between the curve $u(y)$ and the line $u=1$. Slicing the same area the other way gives

$$
\Lambda=\int_0^1\big[y(u)-1\big]du
=-\int_0^{\pi/2}\ln(1-\sin\theta)\,d\theta-1,
$$

where (18) was inserted and the integral over $u$ was done first. This order is allowed because the integrand is positive.

Put $\theta=\pi/2-\beta$ and use $1-\cos\beta=2\sin^2(\beta/2)$. With $\gamma=\beta/2$,

$$
\int_0^{\pi/2}\ln(1-\cos\beta)\,d\beta=\frac\pi2\ln2+4\int_0^{\pi/4}\ln\sin\gamma\,d\gamma .
$$

The real part of the series for $\ln(1-e^{2i\gamma})$ is $\ln(2\sin\gamma)=-\sum_{k\ge1}\cos(2k\gamma)/k$. Integrating it term by term gives

$$
\int_0^{\pi/4}\ln\sin\gamma\,d\gamma=-\frac\pi4\ln2-\frac12\sum_{k\ge1}\frac{\sin(k\pi/2)}{k^2}
=-\frac\pi4\ln2-\frac C2 ,
$$

with Catalan's constant $C=1-1/9+1/25-\dots$ Therefore

$$
\Lambda=\frac\pi2\ln2+2C-1\simeq1.92,\qquad
X_{\rm bowed}\to\frac vG\left[h-h_c-1.92\,h_c\right].\qquad(22)
$$

The logarithm has gone. The limit is approached slowly: the lag has reached 1.39 at $y\approx7$ and 1.70 at $y=20$, so at moderate thickness the speed from (18) must be integrated directly. Equation (1) therefore belongs to threads that the lattice holds straight. This is a reasonable picture for covalent crystals, where dislocations prefer to lie along close-packed directions. The flexible thread is the opposite extreme.

### Many threads

Let $n$ threads per unit area start together at random positions, half gliding along $x$ and half along $y$. When each has travelled a distance $a$, the lines along $y$ have a total length $na/2$ per unit area. A thread that advances by $da$ at right angles to them crosses on average $(na/2)\,da$ lines. Over the whole journey it crosses

$$
N=\int_0^X\frac{na}{2}\,da=\frac{nX^2}{4}.\qquad(23)
$$

This counts meetings, not stoppages. The stress field of a line can slow or block a thread, so the single-thread result needs $N\ll1$, or crossings that do little.

The final line length per unit area in one direction is $nX/2$, which is also the number of parallel lines per unit width. Each line contributes the displacement $b_e$, so the strain relieved in each direction is

$$
\Delta f=\frac{nXb_e}{2}.\qquad(24)
$$

Constant stress requires $\Delta f\ll f$.

### Worked example: SiGe on silicon

Take a film with about 10% Ge on Si(001), grown at 823 K and 0.10 nm/s to 200 nm. Rough values are $\mu=64$ GPa, $\nu=0.28$ and $f=0.0042$, with $b=0.384$ nm. This $f$ is a linear interpolation between the lattice constants of Si and Ge. The measured alloy lattice constant lies slightly below that line, so $f=0.0042$ corresponds to about 11% Ge. At exactly 10% Ge, $f\approx0.0037$, which would shorten the final distance found below by about 17%. Equation (2) gives

$$
\sigma=\frac{2(64)(1.28)}{0.72}(0.0042)=0.956\ \text{GPa}.
$$

The driving force per unit thickness is $\sigma b/2=0.1835$ nN/nm.

The line tension comes from a logarithmic line energy. A screw dislocation has the shear strain $b/(2\pi r)$ at radius $r$. Integrating its energy density $\tfrac12\mu[b/(2\pi r)]^2$ over rings $2\pi r\,dr$ gives $(\mu b^2/4\pi)\ln(R/r_0)$ between the radii $r_0$ and $R$. In isotropic elasticity the edge part carries an extra factor $1/(1-\nu)$. A 60° line has a squared screw part of 1/4 and a squared edge part of 3/4, so the combined factor is $(1-\nu/4)/(1-\nu)$. With $R=h$, $r_0=b$ and an assumed core term of 1 beside the logarithm, the line energy is

$$
E(h)=K\left[\ln\frac hb+1\right],\qquad
K=\frac{\mu b^2(1-\nu/4)}{4\pi(1-\nu)}=0.970\ \text{nN}.
$$

Setting $(0.1835\ \text{nN/nm})\,h_c=E(h_c)$ and solving by bracketed root finding gives $h_c=27.95$ nm. The tension is then frozen at $T=E(h_c)=5.13$ nN.

For the mobility take $M=M_0e^{-Q/kT_s}$, where $T_s$ is the growth temperature, with the rough values $Q=2.20$ eV and $M_0=10^{16}$ nm/(s GPa). At 823 K, $kT_s=0.0709$ eV and $M=337$ nm/(s GPa). The resolved stress is $0.956\times0.5\times0.8165=0.390$ GPa. For an untilted thread $v=M\tau=131.6$ nm/s, and $v/G=1316$.

At 200 nm, $h/h_c=7.155$ and its logarithm is 1.968. Hence

$$
X=1316\,[200-27.95-27.95(1.968)]\ \text{nm}
=1316\times117.0\ \text{nm}\simeq154\ \mu\text{m}.
$$

| $h$ (nm) | $V$ (nm/s) | $X$ (nm) |
|---|---|---|
| 50 | 58 | 7,600 |
| 100 | 95 | 47,900 |
| 200 | 113 | 154,000 |

Full speed from $h_c$ onward would give 1.47 times the final distance. By (15), a 1% increase in stress at fixed $T$ and $B$ therefore raises $X$ by about 1.5%.

To cross a mesa 10,000 nm wide from edge to edge, a thread needs $S=10{,}000/(1316\times27.95)=0.272$. Equation (16) then gives $h=53.9$ nm, almost twice the critical thickness.

### What the model leaves out

Each ratio below compares the final distance with the 154 μm of the model. Except for the tilt, the temperature, the barrier $Q$ and the elastic constants, $v$ is held fixed. The ratios for the changed speed laws come from numerical integration over thickness.

- **Bowing** gives 1.14 for a line energy that does not depend on direction. The difference between screw and edge energies would shift this value. The final speed is $0.94\,v$ instead of $0.86\,v$. A steady shape is a fair assumption: gliding across the final strip width at speed $v$ takes 1.9 s, while growing by $h_c$ takes 280 s.
- **A fixed tilt of 30°** gives $1/\cos30^\circ=1.15$ at the same mobility. This is the tilt of a thread that lies along a close-packed direction of the glide plane, so the untilted thread of the example is a simplification.
- **A line tension that grows with thickness** as $E(h)$ gives 0.91.
- **A speed quadratic in the net stress**, $V=v(1-h_c/h)^2$, gives 0.74.
- **A barrier lowered by stress** gives 0.62. An assumed activation volume $b^3$ lowers the barrier by $\tau b^3=0.138$ eV in a thick film. In a thinner film the net stress is smaller, which multiplies the speed by $\exp[-(\tau b^3/kT_s)(h_c/h)]$.
- **Short threads** give 0.42. Glide by kinks slows down when the thread is too short to supply many kink pairs. This is represented by a factor $w/(w+L)$ with an assumed length $L=200$ nm.
- **A temperature 10 K higher** gives 1.45, through the mobility alone.
- **A barrier $Q$ lower or higher by 0.1 eV**, at fixed $M_0$, multiplies or divides the distance by about 4.
- **Cubic elasticity** gives about 0.65. The crystal is softer in the (001) plane than the isotropic constants suggest, so the same mismatch produces a stress near 0.74 GPa instead of 0.96 GPa. This uses $C_{11}\approx162$ GPa and $C_{12}\approx62$ GPa. With the line-energy scale $K$ unchanged, $h_c$ rises to about 38 nm and $v$ falls by about 22%. The cubic value of $K$ (with $C_{44}\approx78$ GPa) is about 5% lower, and using it gives $h_c\approx36$ nm and a ratio near 0.68.

The stress-lowered barrier also bears on $v$ itself. If the mobility was fitted at low stress, the same 0.138 eV would raise $v$ by a factor of about 7. The activation volume and the kink length are assumed scales, so these two entries show sensitivity and do not predict a correction. The distance of 154 μm is therefore an illustration with rough inputs and not a prediction for a particular film, even though its arithmetic is sharp.

### Beside a real film

The temperature, growth rate and composition are in the range used for SiGe epitaxy on silicon. A density of $10^3$ cm$^{-2}$ threads is assumed here for the estimates. With it, (23) gives 0.06 crossings per thread, and (24) gives a relieved strain of $1.5\times10^{-7}$ in each direction, negligible beside 0.0042. Within the model, then, a film seven times thicker than critical can remain almost fully strained because it has too few threads. Real films can break the assumption of a fixed thread population by nucleating or multiplying dislocations during growth. One crossing per thread is reached at $1.7\times10^4$ cm$^{-2}$, and a relief of 10% of the mismatch would need $2.8\times10^6$ cm$^{-2}$ if every thread ran the full distance. Over a distance as long as this one, crossings thus become frequent long before the loss of stress matters, and they are the first interaction between existing threads to examine. Whether a crossing stops a thread is not decided by this model. Since $N$ grows as $X^2$, the table places about 90% of the crossings beyond 100 nm, where the film is several times critical and the stress field of a single line is least able to hold a thread. Using (1) to choose a film thickness or a mesa width requires threads that stay straight, a known critical thickness, a mobility measured at the film's own stress and temperature that stays nearly constant from $h_c$ to the final thickness, a thread density low enough for crossings to be rare, and growth during which few new dislocations form.
